**Fano factor of a long wire with electrons cooled by cold phonons**

The program examines \(F=(2k/eV)[\sigma V^2/(\Sigma L^2)]^{1/5}\), which scales as \(V^{-3/5}L^{-2/5}\). Here \(F\) is the current noise divided by \(2eI\), \(V\) the voltage, \(L\) the length, \(\sigma\) the conductivity and \(\Sigma\) the constant of the \(T^5\) cooling law. A random walk and a resistor chain are used to assert the strength of the local noise source and the averaging of temperature along the wire. Numerical solutions of the full heat equation are asserted to agree with the power law and its end correction, with both exponents to within 1%, and with the short-wire value \(\sqrt3/4\). A kinetic equation without electron-electron collisions is asserted to give a noise temperature that grows as the field to the power 2/5; the output shows a prefactor 11% larger. For a 10 mm line at 10 mV the output gives an electron temperature of 0.549 K and \(F\approx0.0094\). Two neglected effects raise \(F\) for this line: incomplete thermalization by electron-electron collisions, for which the 11% of the collisionless limit is an upper bound, and heating of the phonons, estimated at 3.7% if the surrounding dielectric stays at the base temperature.

## Verification by program

```python
# Result under test: a long diffusive wire whose electrons cool to cold phonons
# with power Sigma*T^5 per volume has the Fano factor
#     F = S_I/(2 e I) = (2 k/(e V)) * (sigma V^2/(Sigma L^2))^(1/5),
# so F scales as V^(-3/5) L^(-2/5).
# S_I: one-sided low-frequency current noise; V: voltage; L: length;
# sigma: conductivity; Sigma: electron-phonon cooling constant;
# T: electron temperature; LORENZ: Wiedemann-Franz number. SI units inside.
import numpy as np
from scipy.constants import k as KB, e as QE, hbar, h as PLANCK
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from scipy.special import gamma, zeta

LORENZ = np.pi**2 / 3 * (KB / QE)**2

# Rough parameters, regime of clean copper lines at sub-kelvin temperature
resistivity = 1e-8        # ohm m
sigma = 1 / resistivity
Sigma = 2e9               # W m^-3 K^-5
width = 100e-9            # m, square cross-section
area = width**2
length = 10e-3            # m
voltage = 10e-3           # V
T_base = 0.05             # K
heat_gamma = 100.0        # J m^-3 K^-2, electronic heat capacity / T
v_fermi = 1.6e6           # m/s
v_sound = 3e3             # m/s
interface = 100.0         # W m^-2 K^-4, metal-dielectric heat transfer


def interior_temperature(V, L):
    return (sigma * V**2 / (Sigma * L**2))**0.2


def fano_law(V, L):
    return 2 * KB * interior_temperature(V, L) / (QE * V)


def fano_wire(V, L, T0=0.0):
    """Solve the full heat equation for w = T^2 on half the wire."""
    T_long = interior_temperature(V, L)
    T_guess = min(T_long, V / (2 * np.sqrt(LORENZ)))
    layer = min(0.2, T_long * np.sqrt(LORENZ / 2) / V)
    mesh = 0.5 * np.linspace(0, 1, 401)**2
    rise = T_guess**2 - T0**2
    guess = np.vstack([T0**2 + rise * (1 - np.exp(-mesh / layer)),
                       rise / layer * np.exp(-mesh / layer)])

    def rhs(y, q):
        cooling = Sigma * (np.maximum(q[0], 0)**2.5 - T0**5)
        return np.vstack([q[1], 2 / LORENZ * (L**2 * cooling / sigma - V**2)])

    def ends(left, right):
        return np.array([left[0] - T0**2, right[1]])

    sol = solve_bvp(rhs, ends, mesh, guess, tol=1e-6, max_nodes=20000)
    assert sol.status == 0, sol.message
    s = np.linspace(0, 1, 20001)
    T = np.sqrt(np.maximum(sol.sol(0.5 * s**2)[0], 0))
    T_mean = 2 * np.trapezoid(T * s, s) if hasattr(np, "trapezoid") \
        else 2 * np.trapz(T * s, s)
    return 2 * KB * T_mean / (QE * V)


# --- Noise source: spread of a random walk with isotropic scattering
rng = np.random.default_rng(7)
walkers, flights = 20000, 100
cosines = rng.uniform(-1, 1, (walkers, flights))
times = rng.exponential(1.0, (walkers, flights))
spread_rate = np.mean(np.sum(cosines * times, axis=1)**2) / flights
# unit speed and unit free time: derived value 2D = 2/3; 1% sampling error
assert abs(spread_rate / (2 / 3) - 1) < 0.05

# --- Fermi function: noise integral equals kT, heat integral equals pi^2/3
bell = lambda x: 0.25 / np.cosh(x / 2)**2
assert abs(quad(bell, -40, 40)[0] - 1) < 1e-8
assert abs(quad(lambda x: x * x * bell(x), -40, 40)[0] - np.pi**2 / 3) < 1e-7

# --- Chain of equal resistors at unequal temperatures, nodal equations
n_links = 30
T_links = rng.uniform(0.2, 2.0, n_links)
incidence = np.zeros((n_links, n_links - 1))
for j in range(n_links - 1):
    incidence[j, j], incidence[j + 1, j] = -1, 1
noise_chain = 0.0
for j in range(n_links):
    source = np.zeros(n_links)
    source[j] = 1.0
    nodes = np.linalg.solve(incidence.T @ incidence, incidence.T @ source)
    link_current = source - incidence @ nodes
    assert np.ptp(link_current) < 1e-10
    noise_chain += 4 * T_links[j] * link_current[0]**2
assert abs(noise_chain / (4 * T_links.mean() / n_links) - 1) < 1e-9

# --- End correction against the full heat equation
poly = lambda q: 5 + 10*q + 8*q**2 + 6*q**3 + 4*q**4 + 2*q**5
c_end = quad(lambda q: 2 * q * np.sqrt(3.5 / poly(q)), 0, 1)[0]
a_end = c_end * np.pi / np.sqrt(6)
F_inf = fano_law(voltage, length)
F_full = fano_wire(voltage, length)
assert abs(F_full / (F_inf * (1 - a_end * F_inf)) - 1) < 3e-4


def slopes(V, L):
    step = 1.2
    up, down = np.sqrt(step), 1 / np.sqrt(step)
    in_V = np.log(fano_wire(V * up, L) / fano_wire(V * down, L))
    in_L = np.log(fano_wire(V, L * up) / fano_wire(V, L * down))
    return in_V / np.log(step), in_L / np.log(step)


slope_V, slope_L = slopes(voltage, length)
slope_V_short, slope_L_short = slopes(voltage / 10, length / 10)
assert abs(slope_V + 0.6) < 0.006 and abs(slope_L + 0.4) < 0.004
assert abs(slope_V + 0.6) < abs(slope_V_short + 0.6)
assert abs(slope_L + 0.4) < abs(slope_L_short + 0.4)
# F depends on V^3 L^2 only, also where the power law fails
F_a = fano_wire(1e-3, 1e-4)
F_b = fano_wire(4e-3, 1e-4 / 8)
assert abs(F_a / F_b - 1) < 1e-3
assert abs(F_a / fano_law(1e-3, 1e-4) - 1) > 0.05
F_short = fano_wire(1e-4, 1e-6)
assert abs(F_short / (np.sqrt(3) / 4) - 1) < 2e-3


# --- Kinetic equation without electron-electron collisions
def collision_parts(energy):
    gap = energy[None, :] - energy[:, None]
    step = energy[1] - energy[0]
    return step * gap**2 * (gap > 0), step * gap**2 * (gap < 0)


def noise_energy(drive, points):
    """Solve drive*f'' + collisions = 0; return integral of f(1-f)."""
    energy = np.linspace(-7, 7, points)
    step = energy[1] - energy[0]
    above, below = collision_parts(energy)
    second = (np.diag(np.ones(points - 1), 1) + np.diag(np.ones(points - 1), -1)
              - 2 * np.eye(points)) * drive / step**2
    start = (drive / (gamma(5) * zeta(5)))**0.2
    f = 0.5 * (1 - np.tanh(energy / (2 * start)))
    middle = points // 2
    pins = ((0, 1.0), (middle, 0.5), (points - 1, 0.0))
    for _ in range(60):
        fill, empty = above @ f, below @ (1 - f)
        residual = second @ f + (1 - f) * fill - f * empty
        dropped = residual[middle]
        jac = (second - np.diag(fill + empty)
               + (1 - f)[:, None] * above + f[:, None] * below)
        for row, value in pins:
            jac[row] = 0
            jac[row, row] = 1
            residual[row] = f[row] - value
        change = np.linalg.solve(jac, -residual)
        f = f + change * min(1, 0.3 / np.max(np.abs(change)))
        if np.max(np.abs(change)) < 1e-11:
            break
    assert np.max(np.abs(change)) < 1e-9 and abs(dropped) < 1e-6
    assert f.min() > -1e-8 and f.max() < 1 + 1e-8
    return step * np.sum(f * (1 - f))


grid = np.linspace(-14, 14, 561)
above, below = collision_parts(grid)
for kT in (0.5, 0.8):
    fermi = 0.5 * (1 - np.tanh(grid / (2 * kT)))
    rate = (1 - fermi) * (above @ fermi) - fermi * (below @ (1 - fermi))
    lost = -np.sum(grid * rate) * (grid[1] - grid[0])
    assert abs(lost / (gamma(5) * zeta(5) * kT**5) - 1) < 2e-3

N_coarse, N_fine = noise_energy(1.0, 281), noise_energy(1.0, 561)
assert abs(N_coarse / N_fine - 1) < 2e-3
N_strong = noise_energy(4.0, 561)
field_exponent = np.log(N_strong / N_fine) / np.log(2.0)  # field doubled
assert abs(field_exponent - 0.4) < 1e-3
prefactor_ratio = N_fine * (gamma(5) * zeta(5))**0.2

# --- Worked example
T_star = interior_temperature(voltage, length)
field = voltage / length
resistance = resistivity * length / area
current = voltage / resistance
F_base = fano_wire(voltage, length, T_base)
noise_I = 2 * QE * current * F_base
heal = T_star * np.sqrt(LORENZ / 2) / field


def heated(E):
    """Phonon and electron temperature with heat leaving by all four sides."""
    flux = sigma * E**2 * area / (4 * width)
    T_ph = (T_base**4 + flux / interface)**0.25
    return T_ph, (sigma * E**2 / Sigma + T_ph**5)**0.2


T_ph, T_hot = heated(field)
field_slope = np.log(heated(1.01 * field)[1] / heated(field / 1.01)[1]) \
    / np.log(1.01**2)
diffusion = sigma * LORENZ / heat_gamma
mean_free_path = 3 * diffusion / v_fermi
tau_phonon = heat_gamma / (5 * Sigma * T_star**3)
length_phonon = np.sqrt(diffusion * tau_phonon)
x_peak = brentq(lambda x: 4 * (1 - np.exp(-x)) - x, 1, 6)
q_phonon = x_peak * KB * T_star / (hbar * v_sound)
weak_loc = 2 * QE**2 / PLANCK * length_phonon * resistivity / area

print(f"resistivity {resistivity*1e8:.2f} uohm cm; width {width*1e9:.0f} nm")
print(f"cooling constant {Sigma*1e-9:.2f} nW um^-3 K^-5")
print(f"length {length*1e3:.1f} mm; voltage {voltage*1e3:.1f} mV")
print(f"field {field*1e-2:.4f} V/cm; base temperature {T_base:.3f} K")
print(f"resistance {resistance*1e-3:.3f} kohm; current {current*1e6:.3f} uA")
print(f"current density {current/area*1e-10:.4f} MA/cm2")
print(f"Joule power in whole line {voltage*current*1e9:.3f} nW")
print(f"interior electron temperature {T_star:.4f} K")
print(f"kT/e at that temperature {KB*T_star/QE*1e3:.5f} mV")
print(f"Fano factor, power law {F_inf:.6f}")
print(f"Fano factor, full heat equation, cold ends {F_full:.6f}")
print(f"Fano factor, full heat equation, base temp. {F_base:.6f}")
print(f"current noise {noise_I:.4e} A^2/Hz = {noise_I**0.5*1e15:.2f} fA/rtHz")
print(f"open-circuit voltage noise {noise_I**0.5*resistance*1e9:.4f} nV/rtHz")
print(f"healing length {heal*1e6:.2f} um; ratio to L {heal/length:.6f}")
print(f"end integral c {c_end:.5f}; coefficient a {a_end:.5f}")
print(f"relative end correction {-100*a_end*F_inf:.3f} %")
print(f"exponents at example: V {slope_V:.4f}, L {slope_L:.4f}")
print(f"exponents at 1 mV, 1 mm: V {slope_V_short:.4f}, L {slope_L_short:.4f}")
print(f"short-wire F {F_short:.5f}; sqrt(3)/4 = {np.sqrt(3)/4:.5f}")
print("scan at 1 mV: L (mm), F full, F power law, F with end correction")
for L_mm in (0.01, 0.1, 1.0, 10.0):
    law = fano_law(1e-3, L_mm * 1e-3)
    full = fano_wire(1e-3, L_mm * 1e-3)
    print(f"  {L_mm:6.2f}  {full:.5f}  {law:.5f}  {law*(1-a_end*law):.5f}")
print(f"V^3 L^2 test: F(1 mV, 100 um) {F_a:.5f}; F(4 mV, 12.5 um) {F_b:.5f}")
print(f"no e-e collisions: noise temp. / hot-electron temp. {prefactor_ratio:.4f}")
print(f"no e-e collisions: exponent of noise temp. in field {field_exponent:.4f}")
print(f"interface heat transfer {interface:.0f} W m^-2 K^-4")
print(f"heated phonons {T_ph:.4f} K; electrons then {T_hot:.4f} K")
print(f"rise of F by phonon heating {100*(T_hot/T_star-1):.2f} %")
print(f"exponents with heated phonons: V {field_slope-1:.4f}, L {-field_slope:.4f}")
print(f"base-temperature term (T0/T)^5 {(T_base/T_star)**5:.2e}")
print(f"heat capacity constant {heat_gamma:.0f} J m^-3 K^-2")
print(f"Fermi speed {v_fermi:.2e} m/s; sound speed {v_sound:.2e} m/s")
print(f"diffusion constant {diffusion*1e4:.1f} cm2/s")
print(f"mean free path {mean_free_path*1e9:.1f} nm")
print(f"electron-phonon cooling time {tau_phonon*1e9:.1f} ns")
print(f"electron-phonon cooling length {length_phonon*1e6:.1f} um")
print(f"peak of emitted phonon spectrum at {x_peak:.3f} kT")
print(f"phonon wavelength at peak {2*np.pi/q_phonon*1e9:.1f} nm")
print(f"phonon wave number times mean free path {q_phonon*mean_free_path:.2f}")
print(f"weak localization, upper size of dR/R {100*weak_loc:.3f} %")
print("done: every assertion held")
```

It prints:

```
resistivity 1.00 uohm cm; width 100 nm
cooling constant 2.00 nW um^-3 K^-5
length 10.0 mm; voltage 10.0 mV
field 0.0100 V/cm; base temperature 0.050 K
resistance 10.000 kohm; current 1.000 uA
current density 0.0100 MA/cm2
Joule power in whole line 10.000 nW
interior electron temperature 0.5493 K
kT/e at that temperature 0.04733 mV
Fano factor, power law 0.009467
Fano factor, full heat equation, cold ends 0.009415
Fano factor, full heat equation, base temp. 0.009416
current noise 3.0171e-27 A^2/Hz = 54.93 fA/rtHz
open-circuit voltage noise 0.5493 nV/rtHz
healing length 60.71 um; ratio to L 0.006071
end integral c 0.45137; coefficient a 0.57891
relative end correction -0.548 %
exponents at example: V -0.5967, L -0.3978
exponents at 1 mV, 1 mm: V -0.5652, L -0.3768
short-wire F 0.43301; sqrt(3)/4 = 0.43301
scan at 1 mV: L (mm), F full, F power law, F with end correction
    0.01  0.38245  0.59731  0.39077
    0.10  0.20505  0.23779  0.20506
    1.00  0.08948  0.09467  0.08948
   10.00  0.03687  0.03769  0.03687
V^3 L^2 test: F(1 mV, 100 um) 0.20505; F(4 mV, 12.5 um) 0.20505
no e-e collisions: noise temp. / hot-electron temp. 1.1099
no e-e collisions: exponent of noise temp. in field 0.4000
interface heat transfer 100 W m^-2 K^-4
heated phonons 0.3977 K; electrons then 0.5696 K
rise of F by phonon heating 3.69 %
exponents with heated phonons: V -0.5834, L -0.4166
base-temperature term (T0/T)^5 6.25e-06
heat capacity constant 100 J m^-3 K^-2
Fermi speed 1.60e+06 m/s; sound speed 3.00e+03 m/s
diffusion constant 244.3 cm2/s
mean free path 45.8 nm
electron-phonon cooling time 60.3 ns
electron-phonon cooling length 38.4 um
peak of emitted phonon spectrum at 3.921 kT
phonon wavelength at peak 66.9 nm
phonon wave number times mean free path 4.30
weak localization, upper size of dR/R 0.297 %
done: every assertion held
```
